\textbf{Question.} The Boughton--Pulay criterion picks the domain $[i]$ of a localised occupied orbital $\phi_i$: the atoms whose atomic orbitals (AOs), projected against the occupied space, span its truncated virtual space. One fits $\phi_i$ by least squares with the AOs of $[i]$ and accepts the domain when the residual $f$ satisfies $1-f>0.98$. What bothers me is that $\phi_i$ is orthogonal to the other occupied orbitals, yet they appear nowhere in the fit. Is the fit still orthogonal to them? If not, how much does $f$ change when I insist on it, say for an oxygen lone pair of water?

\textbf{Answer.} The criterion assumes that every function in the span of the domain AOs is an admissible fit, whether or not it overlaps the other occupied orbitals. Imposing orthogonality adds a non-negative term to $f$. In the water model below, that term is 16\% of $f$.

\textbf{Where the assumption enters}

Take real, linearly independent AOs $\chi_\mu$ with overlap matrix $S$, and real orthonormal occupied orbitals $\phi_j$ with coefficient columns $C_j$. A subscript $[i]$ restricts a vector or matrix to the domain. For a trial function $\psi=\sum_{\mu\in[i]}a_\mu\chi_\mu$, which need not be normalised,
\begin{equation}
\|\phi_i-\psi\|^2=1-2a^T(SC_i)_{[i]}+a^TS_{[i]}a .
\end{equation}
The assumption enters when all the $a_\mu$ are varied independently. Setting each derivative to zero gives
\begin{equation}\label{eq:bp}
S_{[i]}a=(SC_i)_{[i]},\qquad f=1-\sum_{\mu\in[i]}a_\mu(SC_i)_\mu .
\end{equation}
The best fit is $P\phi_i$, where $P$ is the orthogonal projector onto the span of the domain AOs. The residual lies in $[0,1]$ because $\psi=0$ is admissible. It cannot increase as atoms are added, because the set of trial functions grows.

For each occupied orbital, let $r_j=(1-P)\phi_j$ be the part that this same domain misses. Then $f=\|r_i\|^2$ and
\begin{equation}\label{eq:gram}
\langle r_j|r_k\rangle=\delta_{jk}-(SC_j)_{[i]}^T\,S_{[i]}^{-1}\,(SC_k)_{[i]} .
\end{equation}
With $j$ and $k$ now running over the occupied orbitals other than $\phi_i$, define $g_j=\langle r_j|r_i\rangle$ and $F_{jk}=\langle r_j|r_k\rangle$. Since $P\phi_i=\phi_i-r_i$, and $r_i$ is orthogonal to $P\phi_j$,
\begin{equation}\label{eq:leak}
\langle\phi_j|P\phi_i\rangle=-g_j .
\end{equation}
So the fit overlaps $\phi_j$ whenever the two missed parts overlap.

\textbf{Dropping the assumption}

Require $\langle\phi_j|\psi\rangle=0$ for all $j\ne i$, and write $\psi=P\phi_i+u$ with $u$ in the domain span. Because $u$ is orthogonal to $r_i$, the squared error is $f+\|u\|^2$. By \eqref{eq:leak}, the constraints become $\langle P\phi_j|u\rangle=g_j$.

A component of $u$ orthogonal to all the $P\phi_j$ adds to the norm without affecting the constraints, so the optimum has the form $u=\sum_j c_jP\phi_j$. The Gram matrix of the $P\phi_j$ is $\mathbf{1}-F$. Take these projections to be linearly independent; the eigenvalues of the Gram matrix $F$ then lie between $0$ and a largest value $\lambda<1$. The constraints read $(\mathbf{1}-F)c=g$, and $\|u\|^2=c^Tg$. The constrained residual is therefore
\begin{equation}\label{eq:full}
\tilde f=f+g^T(\mathbf{1}-F)^{-1}g=f+g^Tg+g^TFg+\cdots ,
\end{equation}
where the geometric series converges because $\lambda<1$. Like $f$, it lies in $[0,1]$ and cannot increase as atoms are added, for the same two reasons.

The first correction is $g^Tg$, the summed squared overlap of the unconstrained fit with the other occupied orbitals. The Cauchy--Schwarz inequality gives
\begin{equation}
g^Tg=\Big\langle r_i\Big|\sum_j g_jr_j\Big\rangle\le\sqrt{f\,g^TFg}\le\sqrt{f\lambda\,g^Tg},
\end{equation}
and hence
\begin{equation}
g^Tg\le f\lambda,\qquad 0\le\tilde f-f-g^Tg\le\frac{f\lambda^2}{1-\lambda}.
\end{equation}
The expansion parameter is thus $\lambda$, which measures how much of the \emph{other} orbitals the domain misses.

\textbf{A model water lone pair}

Take a valence basis with an assumed tetrahedral bond angle. Oxygen carries four orthonormal hybrids $t_k=(s+\sqrt3\,p_k)/2$, with $p_k$ along the $k$th tetrahedral direction. Normalised hydrogen functions $h_1,h_2$ sit on directions 1 and 2. The assumed overlaps are $\langle s|h_1\rangle=0.5$, $\langle p_1|h_1\rangle=0.4$ and $\langle h_1|h_2\rangle=0.2$. Geometry gives $\langle p_k|h_1\rangle=-\langle p_1|h_1\rangle/3$ for $k\ne1$, and the overlaps of $h_2$ follow by symmetry.

Start from bonds $t_k+\kappa h_k$ ($k=1,2$) and lone pairs $t_k-\tau(h_1+h_2)$ ($k=3,4$), with assumed $\kappa=0.8$ and $\tau=0.1$. Normalise them and apply L\"owdin's symmetric orthonormalisation to obtain $\phi_1,\dots,\phi_4$. Choose $i=3$, with oxygen alone as the domain.

The missed parts lie in the plane spanned by unit vectors $e_\pm\propto(1-P)(h_1\pm h_2)$. Both lone pairs are even under the reflection that exchanges the hydrogens, so $r_3=\sqrt f\,e_+$ for a suitable sign of $e_+$. With $v_j=\langle e_+|\phi_j\rangle$ and $w_j=\langle e_-|\phi_j\rangle$ for $j=1,2,4$,
\begin{equation}
g=\sqrt f\,v,\qquad F=vv^T+ww^T .
\end{equation}
The same reflection gives $v_1=v_2$, $w_1=-w_2$ and $w_4=0$, so $v^Tw=0$. Hence $g$ is an eigenvector of $F$ with eigenvalue $\eta=v^Tv$, and \eqref{eq:full} reduces to
\begin{equation}
g^Tg=\eta f,\qquad \tilde f=\frac{f}{1-\eta}.
\end{equation}

\textbf{Size of the correction}

Equations \eqref{eq:bp} and \eqref{eq:gram} give $f=0.01056$, $\eta=0.136$ and $\lambda=0.167$. The unconstrained fit has an overlap of 0.0258 with each bond and -0.0106 with the other lone pair. The first correction and the full correction are
\begin{equation}
g^Tg=0.00144,\qquad \tilde f-f=0.00167,
\end{equation}
so the first term supplies 86\% of the total.

The completeness of the model lone pair falls from $1-f=0.9894$ to $1-\tilde f=0.9878$. A threshold between these two values would accept the oxygen domain under the usual criterion and reject it under the constrained one. At 0.98, both accept it.